# Gap Bowing in a Two-Level Virtual Crystal Without Disorder: a numerical check

```python
"""
Result under test: for H(x) = (1-x) H_A + x H_B, with 2x2 Hermitian endpoints
in one common orthonormal basis, the gap G(x) = E_upper - E_lower satisfies
    G(x) <= L(x) = (1-x) G_A + x G_B.
Symbols: H = h0 + (1/2) g.sigma, g_i = Tr(H sigma_i), G = |g|,
theta = angle between g_A and g_B, bowing b(x) = (L - G) / (x (1-x)).
Example: bonding-antibonding gap of a bond in (GaAs)_(1-x)(Ge2)_x, energies in eV.
All material inputs are rough typical values.
"""
import itertools
import numpy as np

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def gap(h):
    levels = np.linalg.eigvalsh(h)
    return levels[1] - levels[0]


def mix(h_a, h_b, x):
    return (1 - x) * h_a + x * h_b


def line(h_a, h_b, x):
    return (1 - x) * gap(h_a) + x * gap(h_b)


def bowing(h_a, h_b, x):
    return (line(h_a, h_b, x) - gap(mix(h_a, h_b, x))) / (x * (1 - x))


def vector(h):
    return np.array([np.trace(h @ s).real for s in PAULI])


def random_hermitian():
    m = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    return (m + m.conj().T) / 2


# General tests: eigenvalues on one side, derived formulas on the other.
largest_excess = -np.inf
pairs = 0
curvature_tests = 0
while pairs < 1000:
    h_a, h_b = random_hermitian(), random_hermitian()
    if min(gap(h_a), gap(h_b)) < 1.0:
        continue  # keeps the finite-difference endpoint limits well conditioned
    pairs += 1
    x = rng.uniform(0.1, 0.9)
    g_a, g_b = vector(h_a), vector(h_b)
    size_a, size_b = np.linalg.norm(g_a), np.linalg.norm(g_b)
    one_minus_cos = 1 - g_a @ g_b / (size_a * size_b)
    g_mid = gap(mix(h_a, h_b, x))
    l_mid = line(h_a, h_b, x)
    largest_excess = max(largest_excess, g_mid - l_mid)
    assert abs(gap(h_a) - size_a) < 1e-11
    b_formula = 2 * size_a * size_b * one_minus_cos / (l_mid + g_mid)
    assert abs(bowing(h_a, h_b, x) - b_formula) < 1e-9
    tiny = 1e-7
    assert abs(bowing(h_a, h_b, tiny) - size_b * one_minus_cos) < 1e-3
    assert abs(bowing(h_a, h_b, 1 - tiny) - size_a * one_minus_cos) < 1e-3
    commutator = h_a @ h_b - h_b @ h_a
    cross = np.cross(g_a, g_b)
    expected = 0.5j * np.einsum("i,ijk->jk", cross, PAULI)
    assert np.allclose(commutator, expected, atol=1e-11)
    if g_mid > 1.0:  # a nearly closed gap needs a finer difference step
        step = 2e-3
        f = [gap(mix(h_a, h_b, x + n * step)) for n in range(-2, 3)]
        second = (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12*step**2)
        predicted = cross @ cross / g_mid**3
        assert abs(second - predicted) < 1e-3 * (1 + predicted)
        curvature_tests += 1
assert largest_excess < 1e-11
assert curvature_tests > 100

# Commuting endpoints: same direction gives a line, opposite direction a V.
h_a = random_hermitian()
traceless = h_a - np.trace(h_a) / 2 * np.eye(2)
same = 0.4 * np.eye(2) + 0.7 * traceless
opposite = 0.4 * np.eye(2) - 0.7 * traceless
for x in np.linspace(0, 1, 21):
    assert abs(gap(mix(h_a, same, x)) - line(h_a, same, x)) < 1e-11
    signed = (1 - x) * gap(h_a) - x * gap(opposite)
    assert abs(gap(mix(h_a, opposite, x)) - abs(signed)) < 1e-11
x_close = gap(h_a) / (gap(h_a) + gap(opposite))
assert gap(mix(h_a, opposite, x_close)) < 1e-11

# Counterexamples outside the assumptions, all at x = 1/2.
three_a, three_b = np.diag([0., 1., 3.]), np.diag([0., 3., 1.])
three_line = (gap(three_a) + gap(three_b)) / 2
three_mid = gap(mix(three_a, three_b, 0.5))
k1_a, k1_b = np.diag([0., 1.]), np.diag([0., 2.])
k2_a, k2_b = np.diag([0., 2.]), np.diag([0., 1.])
k_line = (min(gap(k1_a), gap(k2_a)) + min(gap(k1_b), gap(k2_b))) / 2
k_mid = min(gap(mix(k1_a, k1_b, 0.5)), gap(mix(k2_a, k2_b, 0.5)))


def nonlinear(x):
    return np.array([[0.5, 2*x*(1-x)], [2*x*(1-x), -0.5]])


nonlinear_line = (gap(nonlinear(0)) + gap(nonlinear(1))) / 2
nonlinear_mid = gap(nonlinear(0.5))
assert three_mid > three_line + 0.1
assert k_mid > k_line + 0.1
assert nonlinear_mid > nonlinear_line + 0.1

# Worked example.
covalent = 4.3       # eV, both endpoints
ionic = 2.9          # eV, GaAs; zero for Ge
edge_gaas, edge_ge = 1.4, 0.8   # eV, rough direct absorption edges
mismatch = 0.001     # relative excess of the Ge bond length
thermal_drop = 0.1   # eV, rough reduction of covalent splitting to 300 K
swap = 0.1           # fraction of atoms on the wrong sublattice


def bond(cation, anion, splitting=covalent):
    return np.array([[cation, splitting/2], [splitting/2, anion]])


gaas = bond(ionic/2, -ionic/2)
ge = bond(0.0, 0.0)
v_a, v_b = vector(gaas), vector(ge)
theta = np.arccos(v_a @ v_b / (np.linalg.norm(v_a) * np.linalg.norm(v_b)))


def isolated_bond_average(x):
    total = 0.0
    cations = ((1-x, ionic/2), (x, 0.0))
    anions = ((1-x, -ionic/2), (x, 0.0))
    for (p, e_c), (q, e_a) in itertools.product(cations, anions):
        total += p * q * gap(bond(e_c, e_a))
    return total


def exchanged_gap(x, fraction):
    # Each sublattice holds the given fraction of the other one's atoms.
    cation = (1-x) * ((1-fraction) * ionic/2 - fraction * ionic/2)
    anion = (1-x) * (-(1-fraction) * ionic/2 + fraction * ionic/2)
    return gap(bond(cation, anion))


for x in np.linspace(0.05, 0.95, 19):
    average = isolated_bond_average(x)
    assert gap(mix(gaas, ge, x)) < average < line(gaas, ge, x)

print(f"Random pairs tested: {pairs}; curvature tests: {curvature_tests}")
print(f"Largest G - L over random pairs: {largest_excess:.2e} (model units)")
print("Counterexamples at x=0.5, gap / interpolation (model units):")
print(f"  inner gap of three levels: {three_mid:.2f} / {three_line:.2f}")
print(f"  smallest gap over two wavevectors: {k_mid:.2f} / {k_line:.2f}")
print(f"  nonlinear coupling: {nonlinear_mid:.3f} / {nonlinear_line:.3f}")
print(f"Input covalent splitting, both endpoints: {covalent:.1f} eV")
print(f"Input ionic splitting, GaAs: {ionic:.1f} eV; Ge: 0 eV")
print(f"Bond gap GaAs: {gap(gaas):.3f} eV; Ge: {gap(ge):.3f} eV")
print(f"Angle theta: {np.degrees(theta):.2f} deg; cos: {np.cos(theta):.4f}")
print(f"b(0): {gap(ge)*(1-np.cos(theta)):.3f} eV")
print(f"b(1): {gap(gaas)*(1-np.cos(theta)):.3f} eV")
print(f"|g_A x g_B|: {np.linalg.norm(np.cross(v_a, v_b)):.2f} eV^2")
for x in (0.2, 0.5, 0.8):
    g_x, l_x = gap(mix(gaas, ge, x)), line(gaas, ge, x)
    print(f"x={x:.1f}: G={g_x:.3f} eV, L={l_x:.3f} eV, "
          f"L-G={l_x-g_x:.3f} eV, b={bowing(gaas, ge, x):.3f} eV")

# Controls at the midpoint: lost relative angle, and inconsistent orbital sign.
diag_a = np.diag(np.linalg.eigvalsh(gaas))
diag_b = np.diag(np.linalg.eigvalsh(ge))
control = gap(mix(diag_a, diag_b, 0.5))
assert abs(control - line(gaas, ge, 0.5)) < 1e-11
wrong_sign = gap(mix(gaas, bond(0.0, 0.0, -covalent), 0.5))
print(f"x=0.5, endpoints diagonalized separately: G={control:.3f} eV")
print(f"x=0.5, wrong relative coupling sign: G={wrong_sign:.3f} eV")

print("Neglected effects:")
print(f"  rough direct edges, GaAs: {edge_gaas:.1f} eV; Ge: {edge_ge:.1f} eV")
print(f"  bond gap minus edge, GaAs: {gap(gaas)-edge_gaas:.1f} eV; "
      f"Ge: {gap(ge)-edge_ge:.1f} eV")
for x in (0.2, 0.5):
    g_x = gap(mix(gaas, ge, x))
    average = isolated_bond_average(x)
    print(f"  x={x:.1f}, isolated-bond average: {average:.3f} eV; "
          f"shift from G: {average-g_x:+.3f} eV")
    print(f"  x={x:.1f}, {100*swap:.0f}% sublattice exchange, shift: "
          f"{exchanged_gap(x, swap)-g_x:+.3f} eV")
    print(f"  x={x:.1f}, complete sublattice mixing, shift: "
          f"{exchanged_gap(x, 0.5)-g_x:+.3f} eV")
ge_strained = bond(0.0, 0.0, covalent / (1 + mismatch)**2)
print(f"  bond-length mismatch {100*mismatch:.1f}%, Ge gap shift: "
      f"{1000*(gap(ge_strained)-gap(ge)):+.1f} meV")
warm_a = bond(ionic/2, -ionic/2, covalent - thermal_drop)
warm_b = bond(0.0, 0.0, covalent - thermal_drop)
cold_departure = line(gaas, ge, 0.5) - gap(mix(gaas, ge, 0.5))
warm_departure = line(warm_a, warm_b, 0.5) - gap(mix(warm_a, warm_b, 0.5))
warm_shift = gap(mix(warm_a, warm_b, 0.5)) - gap(mix(gaas, ge, 0.5))
print(f"  covalent splitting lowered by {thermal_drop:.1f} eV, x=0.5:")
print(f"    gap shift: {1000*warm_shift:+.1f} meV; change of L-G: "
      f"{1000*(warm_departure-cold_departure):+.1f} meV")
print("success")
```

It prints:

```
Random pairs tested: 1000; curvature tests: 887
Largest G - L over random pairs: -1.26e-03 (model units)
Counterexamples at x=0.5, gap / interpolation (model units):
  inner gap of three levels: 2.00 / 1.00
  smallest gap over two wavevectors: 1.50 / 1.00
  nonlinear coupling: 1.414 / 1.000
Input covalent splitting, both endpoints: 4.3 eV
Input ionic splitting, GaAs: 2.9 eV; Ge: 0 eV
Bond gap GaAs: 5.187 eV; Ge: 4.300 eV
Angle theta: 34.00 deg; cos: 0.8291
b(0): 0.735 eV
b(1): 0.887 eV
|g_A x g_B|: 12.47 eV^2
x=0.2: G=4.886 eV, L=5.009 eV, L-G=0.123 eV, b=0.770 eV
x=0.5: G=4.538 eV, L=4.743 eV, L-G=0.205 eV, b=0.821 eV
x=0.8: G=4.339 eV, L=4.477 eV, L-G=0.138 eV, b=0.865 eV
x=0.5, endpoints diagonalized separately: G=4.743 eV
x=0.5, wrong relative coupling sign: G=1.450 eV
Neglected effects:
  rough direct edges, GaAs: 1.4 eV; Ge: 0.8 eV
  bond gap minus edge, GaAs: 3.8 eV; Ge: 3.5 eV
  x=0.2, isolated-bond average: 4.944 eV; shift from G: +0.058 eV
  x=0.2, 10% sublattice exchange, shift: -0.202 eV
  x=0.2, complete sublattice mixing, shift: -0.586 eV
  x=0.5, isolated-bond average: 4.641 eV; shift from G: +0.103 eV
  x=0.5, 10% sublattice exchange, shift: -0.084 eV
  x=0.5, complete sublattice mixing, shift: -0.238 eV
  bond-length mismatch 0.1%, Ge gap shift: -8.6 meV
  covalent splitting lowered by 0.1 eV, x=0.5:
    gap shift: -94.6 meV; change of L-G: +3.3 meV
success
```
